# Intervalence excitation energy and electron-hopping barrier in weakly coupled tungsten-oxide sites: a numerical check

```python
"""
Result under test: for two identical, weakly coupled tungsten-oxide sites with
equal harmonic curvatures, vertical energy = lam and hopping barrier = lam/4.
lam : reorganization energy of both sites together (eV)
J   : electronic coupling (eV);  quantum : vibrational quantum (eV)
q   : breathing displacements of sites A and B, in units of the bond change
Corrections for finite J, offset, unequal stiffness and quantum nuclei follow.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

ev = const.e
hbar_ev = const.hbar / ev
kb_ev = const.k / ev

# Rough, round parameters for a disordered tungsten-oxide film
bonds = 6
bond_stiffness = 2000.0      # eV/nm^2
bond_change = 0.01           # nm
hop_nm = 0.38
J = 0.01                     # eV
T_room, T_bake = 300.0, 450.0
oxygen_mass = 15.999 * const.atomic_mass
lam = bonds * bond_stiffness * bond_change**2
omega = np.sqrt(bond_stiffness * ev / 1e-18 / oxygen_mass)
quantum = hbar_ev * omega


def site_energies(stiff_occupied=1.0, stiff_empty=1.0, offset=0.0):
    """Energies with the electron on A or on B."""
    def on_a(q):
        return 0.5 * lam * (stiff_occupied * (q[0] - 1)**2
                            + stiff_empty * q[1]**2)

    def on_b(q):
        return offset + 0.5 * lam * (stiff_empty * q[0]**2
                                     + stiff_occupied * (q[1] - 1)**2)
    return on_a, on_b


def crossing_energy(first, second, start):
    """Lowest energy at which the two localized states are degenerate."""
    found = minimize(first, start, method="SLSQP",
                     constraints={"type": "eq",
                                  "fun": lambda q: first(q) - second(q)},
                     options={"ftol": 1e-13, "maxiter": 500})
    assert found.success, found.message
    assert abs(first(found.x) - second(found.x)) < 1e-7
    return found.fun


# Main statement in the two breathing coordinates
on_a, on_b = site_energies()
min_a = minimize(on_a, [0.7, 0.2], method="BFGS")
min_b = minimize(on_b, [0.2, 0.7], method="BFGS")
vertical = on_b(min_a.x) - on_a(min_a.x)
relaxation = on_b(min_a.x) - min_b.fun
barrier = crossing_energy(on_a, on_b, [0.7, 0.2]) - min_a.fun
assert abs(vertical - lam) < 1e-5
assert abs(relaxation - lam) < 1e-5
assert abs(barrier - lam / 4) < 1e-6

# Same statement with coupled lattice coordinates, one shared by both sites
K = np.array([[2.0, 0.3, -0.4], [0.3, 2.0, -0.4], [-0.4, -0.4, 1.5]])
force_a = np.array([1.1, 0.2, 0.5])
force_b = np.array([0.2, 1.1, 0.5])


def coupled_a(q):
    return 0.5 * q @ K @ q - force_a @ q


def coupled_b(q):
    return 0.5 * q @ K @ q - force_b @ q


ca = minimize(coupled_a, np.zeros(3), method="BFGS")
cb = minimize(coupled_b, np.zeros(3), method="BFGS")
coupled_vertical = coupled_b(ca.x) - ca.fun
coupled_relax = coupled_b(ca.x) - cb.fun
coupled_barrier = crossing_energy(coupled_a, coupled_b, ca.x) - ca.fun
D = np.linalg.solve(K, force_b - force_a)
assert abs(coupled_relax - 0.5 * D @ K @ D) < 1e-5
assert abs(coupled_vertical - coupled_relax) < 1e-5
assert abs(coupled_vertical - 4 * coupled_barrier) < 1e-5


# Finite electronic coupling: eigenvalues of the 2x2 electronic matrix
def adiabatic(q, coupling):
    return np.linalg.eigvalsh([[on_a(q), coupling], [coupling, on_b(q)]])


def adiabatic_minimum(coupling):
    return minimize(lambda q: adiabatic(q, coupling)[0], [0.95, 0.05],
                    method="Nelder-Mead",
                    options={"xatol": 1e-9, "fatol": 1e-14,
                             "maxiter": 2000})


def adiabatic_results(coupling):
    low = adiabatic_minimum(coupling)
    levels = adiabatic(low.x, coupling)
    reach = abs(low.x[0] - low.x[1])
    profile = []
    for r in np.linspace(-reach, reach, 101):
        best = minimize_scalar(
            lambda s: adiabatic([(s + r) / 2, (s - r) / 2], coupling)[0])
        profile.append(best.fun)
    return levels[1] - levels[0], max(profile) - low.fun


coupling_rows = []
for coupling in (J, 0.05, 0.10):
    gap, height = adiabatic_results(coupling)
    assert abs(gap - lam) < 1e-5
    assert abs(height - (lam - 2 * coupling)**2 / (4 * lam)) < 1e-6
    coupling_rows.append((coupling, gap, height))
merged = adiabatic_minimum(0.6 * lam).x
assert abs(merged[0] - merged[1]) < 1e-3

# Broken assumptions: site offset and unequal stiffness
offset = 0.10
off_a, off_b = site_energies(offset=offset)
offset_vertical = off_b([1, 0]) - off_a([1, 0])
offset_barrier = crossing_energy(off_a, off_b, [0.7, 0.2])
assert abs(offset_vertical - (lam + offset)) < 1e-10
assert abs(offset_barrier - (lam + offset)**2 / (4 * lam)) < 1e-6
soft = 0.8
soft_a, soft_b = site_energies(stiff_occupied=soft)
soft_vertical = soft_b([1, 0]) - soft_a([1, 0])
soft_barrier = crossing_energy(soft_a, soft_b, [0.7, 0.2])
soft_ratio = soft_vertical / soft_barrier
assert abs(soft_ratio - (1 + soft)**2 / soft) < 1e-4

# Optical band from the full electron-vibration Hamiltonian
size = 110
huang_rhys = lam / quantum
number = np.diag(np.arange(size, dtype=float))
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
position = ladder + ladder.T
sz, sx = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [1.0, 0.0]])
hamiltonian = (np.kron(np.eye(2), quantum * number)
               + np.kron(sz, 0.5 * quantum * np.sqrt(huang_rhys) * position)
               + J * np.kron(sx, np.eye(size)))
energy, states = np.linalg.eigh(hamiltonian)
population = np.exp(-(energy - energy[0]) / (kb_ev * T_room))
population /= population.sum()
dipole2 = (states.T @ np.kron(sz, np.eye(size)) @ states)**2
transition = energy[:, None] - energy[None, :]      # final minus initial
weight = dipole2 * transition**2 * population[None, :]
band_mean = (weight * transition).sum() / weight.sum()
band_var = (weight * (transition - band_mean)**2).sum() / weight.sum()
var_formula = lam * quantum / np.tanh(quantum / (2 * kb_ev * T_room))
# Tolerances allow for corrections of second order in the finite J
assert abs(band_mean / lam - 1) < 2e-3
assert abs(band_var / var_formula - 1) < 1e-2

# Absorption coefficient: photon energy times dipole strength, smoothed
absorb = transition * dipole2 * (population[None, :] - population[:, None])
usable = transition > 0.5 * quantum
line_e, line_a = transition[usable], absorb[usable]
strong = line_a > 1e-8 * line_a.max()
line_e, line_a = line_e[strong], line_a[strong]
smoothing = 0.7 * quantum
photon = np.linspace(0.6, 1.8, 1201)
curve = [np.sum(line_a * np.exp(-0.5 * ((e - line_e) / smoothing)**2))
         for e in photon]
peak = photon[int(np.argmax(curve))]
assert photon[0] < peak < lam

# Hopping rate: classical formula and explicit vibrational overlaps
levels_kept = 400
n = np.arange(levels_kept)
step = np.diag(np.sqrt(n[1:].astype(float)), 1)
displaced = np.diag(n.astype(float)) + np.sqrt(huang_rhys) * (step + step.T)
overlap2 = np.diag(np.linalg.eigh(displaced)[1])**2


def classical_rate(T, bias=0.0):
    kt = kb_ev * T
    return (2 * np.pi / hbar_ev * J**2 / np.sqrt(4 * np.pi * lam * kt)
            * np.exp(-(lam + bias)**2 / (4 * lam * kt)))


def quantum_rate(T):
    """Resonant overlaps, each spread over one vibrational quantum."""
    boltz = np.exp(-n * quantum / (kb_ev * T))
    return (2 * np.pi * J**2 / (hbar_ev * quantum)
            * np.sum(boltz * overlap2) / boltz.sum())


def arrhenius_slope(rate, T):
    t1, t2 = 0.99 * T, 1.01 * T
    return (np.log(rate(t2) / rate(t1)) * kb_ev / (1 / t1 - 1 / t2))


T_hot = 3000.0    # test of the classical limit only, not a use temperature
assert abs(quantum_rate(T_hot) / classical_rate(T_hot) - 1) < 0.02
assert abs(arrhenius_slope(quantum_rate, T_hot)
           - (lam / 4 - kb_ev * T_hot / 2)) < 0.005

# Mobility from the drift under a small field, against the Einstein relation
hop_cm = hop_nm * 1e-7
field = 1000.0                                      # V/cm
drop = field * hop_cm                               # eV for one electron
drift = hop_cm * (classical_rate(T_room, -drop)
                  - classical_rate(T_room, drop))
mobility = hop_cm**2 * classical_rate(T_room) / (kb_ev * T_room)
assert abs(drift / field / mobility - 1) < 1e-3
prefactor = classical_rate(T_room) * np.exp(lam / (4 * kb_ev * T_room))
per_vibration = prefactor / (omega / (2 * np.pi))

print(f"W-O bonds per site: {bonds}")
print(f"stiffness per bond: {bond_stiffness:.0f} eV/nm^2")
print(f"stiffness per site: {bonds * bond_stiffness:.0f} eV/nm^2")
print(f"bond change: {bond_change:.3f} nm")
print(f"hop distance: {hop_nm:.2f} nm")
print(f"electronic coupling J: {J:.3f} eV")
print(f"breathing quantum: {quantum:.4f} eV")
print(f"reorganization energy: {lam:.4f} eV")
print(f"one-site relaxation energy: {lam / 2:.4f} eV")
print(f"vertical energy, numerical: {vertical:.4f} eV")
print(f"barrier at J -> 0, numerical: {barrier:.4f} eV")
print(f"vertical/barrier: {vertical / barrier:.4f}")
print(f"vertical wavelength: {const.h * const.c / (lam * ev) * 1e9:.0f} nm")
print(f"coupled-coordinate test ratio: "
      f"{coupled_vertical / coupled_barrier:.4f}")
for coupling, gap, height in coupling_rows:
    print(f"J = {coupling:.2f} eV: vertical {gap:.4f} eV, "
          f"barrier {height:.4f} eV, ratio {gap / height:.3f}")
print(f"site offset: {offset:.2f} eV")
print(f"vertical with offset: {offset_vertical:.4f} eV")
print(f"barrier with offset: {offset_barrier:.4f} eV")
print(f"ratio with offset: {offset_vertical / offset_barrier:.3f}")
print(f"occupied/empty stiffness: {soft:.2f}")
print(f"ratio with unequal stiffness: {soft_ratio:.3f}")
print(f"optical band mean at 300 K: {band_mean:.4f} eV")
print(f"optical band standard deviation: {np.sqrt(band_var):.4f} eV")
print(f"standard deviation, formula: {np.sqrt(var_formula):.4f} eV")
print(f"smoothing of absorption lines: {smoothing:.3f} eV")
print(f"absorption peak at 300 K: {peak:.3f} eV")
print(f"peak minus reorganization energy: {peak - lam:.3f} eV")
for T in (T_room, T_bake):
    kc, kq = classical_rate(T), quantum_rate(T)
    print(f"thermal energy at {T:.0f} K: {kb_ev * T:.5f} eV")
    print(f"classical rate at {T:.0f} K: {kc:.3e} 1/s")
    print(f"rate with tunnelling at {T:.0f} K: {kq:.3e} 1/s")
    print(f"tunnelling factor at {T:.0f} K: {kq / kc:.2f}")
    print(f"classical Arrhenius slope at {T:.0f} K: "
          f"{arrhenius_slope(classical_rate, T):.4f} eV")
    print(f"slope with tunnelling at {T:.0f} K: "
          f"{arrhenius_slope(quantum_rate, T):.4f} eV")
print(f"golden-rule prefactor at 300 K: {prefactor:.3e} 1/s")
print(f"prefactor/vibration frequency: {per_vibration:.3f}")
print(f"classical mobility at 300 K: {mobility:.3e} cm2/Vs")
print(f"mobility with tunnelling at 300 K: "
      f"{mobility * quantum_rate(T_room) / classical_rate(T_room):.3e} "
      f"cm2/Vs")
print("checks complete")
```

It prints:

```
W-O bonds per site: 6
stiffness per bond: 2000 eV/nm^2
stiffness per site: 12000 eV/nm^2
bond change: 0.010 nm
hop distance: 0.38 nm
electronic coupling J: 0.010 eV
breathing quantum: 0.0723 eV
reorganization energy: 1.2000 eV
one-site relaxation energy: 0.6000 eV
vertical energy, numerical: 1.2000 eV
barrier at J -> 0, numerical: 0.3000 eV
vertical/barrier: 4.0000
vertical wavelength: 1033 nm
coupled-coordinate test ratio: 4.0000
J = 0.01 eV: vertical 1.2000 eV, barrier 0.2901 eV, ratio 4.137
J = 0.05 eV: vertical 1.2000 eV, barrier 0.2521 eV, ratio 4.760
J = 0.10 eV: vertical 1.2000 eV, barrier 0.2083 eV, ratio 5.760
site offset: 0.10 eV
vertical with offset: 1.3000 eV
barrier with offset: 0.3521 eV
ratio with offset: 3.692
occupied/empty stiffness: 0.80
ratio with unequal stiffness: 4.050
optical band mean at 300 K: 1.2000 eV
optical band standard deviation: 0.3131 eV
standard deviation, formula: 0.3131 eV
smoothing of absorption lines: 0.051 eV
absorption peak at 300 K: 1.081 eV
peak minus reorganization energy: -0.119 eV
thermal energy at 300 K: 0.02585 eV
classical rate at 300 K: 1.395e+07 1/s
rate with tunnelling at 300 K: 8.032e+07 1/s
tunnelling factor at 300 K: 5.76
classical Arrhenius slope at 300 K: 0.2871 eV
slope with tunnelling at 300 K: 0.1695 eV
thermal energy at 450 K: 0.03878 eV
classical rate at 450 K: 5.451e+08 1/s
rate with tunnelling at 450 K: 9.874e+08 1/s
tunnelling factor at 450 K: 1.81
classical Arrhenius slope at 450 K: 0.2806 eV
slope with tunnelling at 450 K: 0.2181 eV
golden-rule prefactor at 300 K: 1.529e+12 1/s
prefactor/vibration frequency: 0.087
classical mobility at 300 K: 7.792e-07 cm2/Vs
mobility with tunnelling at 300 K: 4.486e-06 cm2/Vs
checks complete
```
